# A Cosine Voltage Does Not Identify the Spin-Seebeck Effect: a program that tests the result

```python
# Result under test: with a heat gradient g along the film normal z, both the
# anomalous Nernst effect (ANE) and the spin-Seebeck effect (SSE) produce
# E = C m x z for in-plane magnetization m. Their angular scans are identical.
# F = conducting magnet, N = heavy metal; a = anomalous Hall angle;
# S = Seebeck coefficient; nernst = ANE coefficient in E = nernst m x grad(T);
# theta = spin Hall angle; lam = spin diffusion length; w = sheet-current weight.
# Spin currents use charge-current units. Electron charge is -e.
import numpy as np
from scipy.constants import k as kB, e as qe
from scipy.sparse import diags, eye, kron
from scipy.sparse.linalg import spsolve

# Rough parameters in the Pt/permalloy regime. At rhoF the Wiedemann-Franz law
# gives an electronic kappaF near 29 W/(m K), above the value used here, so a film
# that obeys it needs a larger heat flux for the same grad.
T = 300.0
tF, tN, lamN, lamF = 10.0, 5.0, 1.5, 4.0       # nm
rhoF, rhoN = 25.0, 40.0                        # microohm cm
sigF, sigN = 1e8 / rhoF, 1e8 / rhoN            # S/m
hall, hall_slope, log_slope = 0.005, -0.015, 2.0  # 1, 1/eV, 1/eV
theta, thetaF, S_spin, SN = 0.10, 0.01, 2e-6, -5e-6
heat_flux, kappaF, length = 50.0, 25.0, 5e-3  # W/cm2, W/(m K), m
grad = heat_flux * 1e4 / kappaF               # K/m
kT = kB * T / qe                             # eV
mott = np.pi**2 * kT**2 / (3 * T)             # V/K times eV
SF, nernst = -mott * log_slope, -mott * hall_slope
sheet = sigF * tF + sigN * tN                 # (S/m) nm
wF = sigF * tF / sheet
wN = 1 - wF

# 1. Symmetry: average an arbitrary polynomial response over a point group.
rng = np.random.default_rng(7)
powers = np.array([(i, j, k) for i in range(6) for j in range(6-i)
                   for k in range(6-i-j)])
coefficients = rng.normal(size=(3, len(powers)))

def raw_response(m):
    return coefficients @ np.prod(m[None, :]**powers, axis=1)

def symmetric_response(m, fold):
    total = np.zeros(3)
    for n in range(fold):
        c, s = np.cos(2*np.pi*n/fold), np.sin(2*np.pi*n/fold)
        rotation = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])
        for mirror in (1, -1):
            g = rotation @ np.diag([1, mirror, 1])
            total += g.T @ raw_response(mirror * (g @ m))
    return total / (2*fold)

phi = np.arange(24) * 2*np.pi/24
m_scan = np.column_stack([np.cos(phi), np.sin(phi), np.zeros(24)])
# Twelvefold symmetry equals full rotation symmetry at polynomial degree five.
sym_scan = np.array([symmetric_response(m, 12)[:2] for m in m_scan])
C_sym = -sym_scan[0, 1]
shape = np.column_stack([np.sin(phi), -np.cos(phi)])
sym_error = np.max(abs(sym_scan - C_sym*shape)) / abs(C_sym)
assert abs(C_sym) > 1e-4 and sym_error < 1e-10
four_scan = np.array([symmetric_response(m, 4)[1] for m in m_scan])
harmonics = abs(np.fft.rfft(four_scan))
assert harmonics[3] > 1e-3 * harmonics[1]
odd_strength = []
for mz in (0.2, 0.7):
    m = np.array([np.sqrt(1-mz**2), 0, mz])
    odd = (symmetric_response(m, 12) - symmetric_response(-m, 12))/2
    assert abs(odd[0]) < 1e-10
    odd_strength.append(-odd[1]/m[0])
assert abs(odd_strength[0]-odd_strength[1]) > 1e-4

# 2. ANE from a discretized collision operator, with no spin current.
z_nodes, z_weights = np.polynomial.legendre.leggauss(4)
azimuth = np.arange(8)*2*np.pi/8
directions = np.array([[np.sqrt(1-z*z)*np.cos(p),
                        np.sqrt(1-z*z)*np.sin(p), z]
                       for z in z_nodes for p in azimuth])
weights = np.repeat(z_weights/16, 8)

def kinetic_response(a, m):
    skew = np.cross(directions, m) @ directions.T
    gain = (1 + 3*a*skew) * weights[None, :]
    # The last term fixes the particle number.
    collision = np.eye(32) - gain + np.outer(np.ones(32), weights)
    distribution = np.linalg.solve(collision, directions)
    return 3*(directions*weights[:, None]).T @ distribution

m = np.array([0.48, 0.60, 0.64])
m /= np.linalg.norm(m)
A = np.array([0.7, -0.2, 1.1])
a_test = 0.2
closed = (A + a_test*np.cross(m, A) + a_test**2*m*(m@A))/(1+a_test**2)
assert np.allclose(kinetic_response(a_test, m) @ A, closed, atol=1e-11)

reduced_energy = np.linspace(-30, 30, 61)
thermal_weights = 1/(4*np.cosh(reduced_energy/2)**2)

def transport(m):
    sigma, alpha = np.zeros((3, 3)), np.zeros((3, 3))
    for u, weight in zip(reduced_energy, thermal_weights):
        x = u*kT
        local = sigF*np.exp(log_slope*x)*kinetic_response(
            hall+hall_slope*x, m)
        sigma += weight*local
        alpha -= weight*x/T*local
    return sigma, alpha

def ane_field(m):
    sigma, alpha = transport(m)
    return np.linalg.solve(sigma, alpha @ np.array([0, 0, grad]))

ane_scan = np.array([ane_field(m)[:2] for m in m_scan])
nernst_kin = -ane_scan[0, 1]/grad
assert abs(nernst_kin/nernst-1) < 0.01
assert abs(ane_field(m_scan[0])[2]/grad/SF-1) < 0.01
tilt_error = 0.0
for angle in np.linspace(0, np.pi, 9):
    m = np.array([np.cos(angle), 0, np.sin(angle)])
    odd_y = (ane_field(m)[1]-ane_field(-m)[1])/2
    tilt_error = max(tilt_error, abs(odd_y/(nernst_kin*grad)+m[0]))
assert tilt_error < 1e-3

# 3. Spin diffusion by finite volumes, with specified currents at both faces.
def spin_current(thickness, lam, left, right, cells):
    dz = thickness/cells
    main = np.full(cells, 2/dz**2+1/lam**2)
    main[[0, -1]] -= 1/dz**2
    matrix = diags([-np.ones(cells-1)/dz**2, main,
                    -np.ones(cells-1)/dz**2], [-1, 0, 1], format='csc')
    rhs = np.zeros(cells)
    rhs[0], rhs[-1] = left/dz, -right/dz
    potential = spsolve(matrix, rhs)
    faces = np.r_[left, -np.diff(potential)/dz, right]
    return (faces[1:]+faces[:-1])/2

js0 = sigF*S_spin*grad
nN, nF = 50, 100
js = spin_current(tN, lamN, js0, 0, nN)
spin_integral = js0*lamN*np.tanh(tN/(2*lamN))
assert abs(js.sum()*tN/nN/spin_integral-1) < 2e-3
deficit = 2*lamF/tF*np.tanh(tF/(2*lamF))
deficit_num = spin_current(tF, lamF, 1, 1, 200).mean()
assert abs(deficit_num/deficit-1) < 1e-3

# Spin Hall response from the full antisymmetric tensor.
epsilon = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    epsilon[i, j, k], epsilon[i, k, j] = 1, -1
sse_scan = []
for m in m_scan:
    spin_tensor = np.zeros((3, 3))
    spin_tensor[2] = js.sum()*tN/nN*m
    charge = theta*np.einsum('ijk,jk->i', epsilon, spin_tensor)
    sse_scan.append(-charge[:2]/sheet)
sse_scan = np.array(sse_scan)
curves = np.column_stack([(ane_scan/np.linalg.norm(ane_scan)).ravel(),
                          (sse_scan/np.linalg.norm(sse_scan)).ravel()])
singular = np.linalg.svd(curves, compute_uv=False)
assert singular[1]/singular[0] < 1e-8

# 4. Shunting from a two-dimensional potential solution, for m along x.
nz, ny, dz, dy = nF+nN, 60, 0.1, 5.0
conductivity = np.r_[np.full(nF, sigF), np.full(nN, sigN)]
source = np.r_[np.full(nF, sigF*nernst_kin*grad), theta*js]
end_main = np.full(ny, 2.0)
end_main[[0, -1]] = 1
lap_y = diags([-np.ones(ny-1), end_main, -np.ones(ny-1)], [-1, 0, 1])
links = 2*conductivity[1:]*conductivity[:-1]/(
    conductivity[1:]+conductivity[:-1])
z_main = np.r_[links, 0]+np.r_[0, links]
lap_z = diags([-links, z_main, -links], [-1, 0, 1])/dz**2
matrix = (kron(lap_y/dy**2, diags(conductivity))
          + kron(eye(ny), lap_z)).tolil()
matrix[0, 0] += sigF/dz**2
rhs = np.zeros((ny, nz))
rhs[0], rhs[-1] = -source/dy, source/dy
potential = spsolve(matrix.tocsc(), rhs.ravel()).reshape(ny, nz)
mid_field = -(potential[ny//2]-potential[ny//2-1])/dy
C_ane = wF*nernst*grad
C_sse = theta*spin_integral/sheet
C_total = C_ane+C_sse
assert np.ptp(mid_field)/abs(mid_field.mean()) < 1e-5
assert abs(-mid_field.mean()/C_total-1) < 0.01

# 5. Second geometry: in-plane gradient along x, magnetization along z.
sigma_z, alpha_z = transport(np.array([0, 0, 1.0]))
sheet_tensor = tF*sigma_z[:2, :2]+tN*sigN*np.eye(2)
thermo_tensor = tF*alpha_z[:2, :2]+tN*sigN*SN*np.eye(2)
calibration = np.linalg.solve(sheet_tensor, thermo_tensor[:, 0])[1]
loop = -wF*hall*wN*(SN-SF)
assert abs(calibration/(wF*nernst+loop)-1) < 0.015
total_coefficient = -mid_field.mean()/grad
recovered = total_coefficient-(calibration-loop)
uncorrected = total_coefficient-calibration
sse_coefficient = C_sse/grad
assert abs(recovered/sse_coefficient-1) < 0.025

# Size neglected effects with the example's own numbers.
# The F-layer shift is for both faces closed to spin current; an open Pt face
# changes it. The magnetized-Pt term assumes that Pt has permalloy's temperature
# gradient and ANE coefficient. Magnetized permalloy has B near 1 T inside, where
# the ordinary Nernst ratio is about ten times its value at field_T.
# The Seebeck offset is the film's own, without the thermopower of the leads.
spin_shift = wF*thetaF*S_spin*deficit
proximity_nm = 0.5
proximity = sigN*proximity_nm/sheet*nernst
field_T, carriers = 0.1, 1e29
mobility = sigF/(carriers*qe)
ordinary_ratio = mobility*field_T*log_slope/abs(hall_slope)
leak = 0.01
seebeck_offset = (wF*SF+wN*SN)*leak*grad*length

print("Rough Pt/permalloy model inputs")
print(f"temperature: {T:.0f} K")
print(f"permalloy, Pt thickness: {tF:.0f}, {tN:.0f} nm")
print(f"permalloy, Pt resistivity: {rhoF:.0f}, {rhoN:.0f} microohm cm")
print(f"Pt, permalloy spin diffusion length: {lamN:.1f}, {lamF:.1f} nm")
print(f"Pt, permalloy spin Hall angle: {theta:.2f}, {thetaF:.2f}")
print(f"anomalous Hall angle: {hall:.3f}")
print(f"Hall-angle energy slope: {hall_slope:.3f} 1/eV")
print(f"log-conductivity energy slope: {log_slope:.1f} 1/eV")
print(f"spin injection coefficient: {S_spin*1e6:.1f} uV/K")
print(f"heat flux: {heat_flux:.0f} W/cm2")
print(f"permalloy thermal conductivity: {kappaF:.0f} W/(m K)")
print(f"contact spacing: {length*1e3:.0f} mm")
print("Intermediate values")
print(f"normal temperature gradient: {grad*1e-6:.4f} K/um")
print(f"temperature drop in permalloy: {grad*tF*1e-6:.3f} mK")
print(f"permalloy, Pt Seebeck: {SF*1e6:.2f}, {SN*1e6:.2f} uV/K")
print(f"ANE coefficient, low-T formula: {nernst*1e9:.2f} nV/K")
print(f"ANE coefficient, kinetic solution: {nernst_kin*1e9:.2f} nV/K")
print(f"thermal-smearing shift of ANE: {(nernst_kin/nernst-1)*100:.2f} %")
print(f"permalloy, Pt sheet weights: {wF:.4f}, {wN:.4f}")
print(f"injected spin current: {js0*1e-4:.2f} A/cm2")
print(f"Pt spin-current factor tanh: {np.tanh(tN/(2*lamN)):.4f}")
print("Transverse voltage")
print(f"permalloy alone, ANE: {nernst*grad*length*1e6:.3f} uV")
print(f"bilayer ANE amplitude: {C_ane*length*1e6:.3f} uV")
print(f"bilayer SSE amplitude: {C_sse*length*1e6:.3f} uV")
print(f"bilayer total amplitude: {C_total*length*1e6:.3f} uV")
print(f"SSE share of total: {100*C_sse/C_total:.1f} %")
print(f"false spin Hall angle if all is SSE: {theta*C_total/C_sse:.3f}")
for index in (0, 4, 6, 12):
    va = round(-wF*ane_scan[index, 1]*length*1e6, 3)+0.0
    vs = round(-sse_scan[index, 1]*length*1e6, 3)+0.0
    print(f"angle {np.degrees(phi[index]):.0f} deg: ANE {va:.3f}, SSE {vs:.3f} uV")
print(f"second/first singular value of scans: {singular[1]/singular[0]:.1e}")
print(f"largest tilted-scan ANE deviation: {tilt_error:.1e} of amplitude")
print("Second geometry")
print(f"measured model coefficient: {calibration*1e9:.2f} nV/K")
print(f"loop-current part: {loop*1e9:.2f} nV/K")
print(f"true SSE coefficient: {sse_coefficient*1e9:.2f} nV/K")
print(f"recovered SSE coefficient: {recovered*1e9:.2f} nV/K")
print(f"SSE without loop correction: {uncorrected*1e9:.2f} nV/K")
print("Neglected effects")
print(f"F-layer spin deficit fraction: {deficit:.3f}")
print(f"F-layer spin shift / SSE, closed faces: {100*spin_shift/sse_coefficient:.1f} %")
print(f"magnetized Pt thickness assumed: {proximity_nm:.1f} nm")
print(f"magnetized-Pt ANE / SSE: {100*proximity/sse_coefficient:.1f} %")
print(f"field, carrier density: {field_T:.1f} T, {carriers*1e-6:.1e} cm^-3")
print(f"ordinary / anomalous Nernst at this field: {100*ordinary_ratio:.2f} %")
print(f"assumed in-plane gradient leak: {100*leak:.0f} %")
print(f"magnetization-even Seebeck offset without leads: {seebeck_offset*1e6:.2f} uV")
print("finished without a failed check")
```

It prints:

```
Rough Pt/permalloy model inputs
temperature: 300 K
permalloy, Pt thickness: 10, 5 nm
permalloy, Pt resistivity: 25, 40 microohm cm
Pt, permalloy spin diffusion length: 1.5, 4.0 nm
Pt, permalloy spin Hall angle: 0.10, 0.01
anomalous Hall angle: 0.005
Hall-angle energy slope: -0.015 1/eV
log-conductivity energy slope: 2.0 1/eV
spin injection coefficient: 2.0 uV/K
heat flux: 50 W/cm2
permalloy thermal conductivity: 25 W/(m K)
contact spacing: 5 mm
Intermediate values
normal temperature gradient: 0.0200 K/um
temperature drop in permalloy: 0.200 mK
permalloy, Pt Seebeck: -14.66, -5.00 uV/K
ANE coefficient, low-T formula: 109.94 nV/K
ANE coefficient, kinetic solution: 110.51 nV/K
thermal-smearing shift of ANE: 0.53 %
permalloy, Pt sheet weights: 0.7619, 0.2381
injected spin current: 16.00 A/cm2
Pt spin-current factor tanh: 0.9311
Transverse voltage
permalloy alone, ANE: 10.994 uV
bilayer ANE amplitude: 8.376 uV
bilayer SSE amplitude: 2.128 uV
bilayer total amplitude: 10.504 uV
SSE share of total: 20.3 %
false spin Hall angle if all is SSE: 0.494
angle 0 deg: ANE 8.420, SSE 2.129 uV
angle 60 deg: ANE 4.210, SSE 1.065 uV
angle 90 deg: ANE 0.000, SSE 0.000 uV
angle 180 deg: ANE -8.420, SSE -2.129 uV
second/first singular value of scans: 7.3e-15
largest tilted-scan ANE deviation: 1.1e-14 of amplitude
Second geometry
measured model coefficient: 75.64 nV/K
loop-current part: -8.76 nV/K
true SSE coefficient: 21.28 nV/K
recovered SSE coefficient: 21.09 nV/K
SSE without loop correction: 29.85 nV/K
Neglected effects
F-layer spin deficit fraction: 0.679
F-layer spin shift / SSE, closed faces: 48.6 %
magnetized Pt thickness assumed: 0.5 nm
magnetized-Pt ANE / SSE: 12.3 %
field, carrier density: 0.1 T, 1.0e+23 cm^-3
ordinary / anomalous Nernst at this field: 0.33 %
assumed in-plane gradient leak: 1 %
magnetization-even Seebeck offset without leads: -12.36 uV
finished without a failed check
```
